# Image charge above a uniaxial crystal with surface-normal optic axis: test program

```python
"""
Result under test: a charge q in vacuum, at height d above a uniaxial crystal
(z < 0) whose optic axis is the surface normal, feels the image charge
-q (g-1)/(g+1), where g = sqrt(eps_t * eps_n).
eps_t: relative permittivity in the surface plane; eps_n: along the normal.
Inside the crystal the potential is
q/(4 pi eps0) * 2/(g+1) / sqrt(rho^2 + (d + gamma*|z|)^2),
with gamma = sqrt(eps_t/eps_n).
Reduced units in the tests: lengths in d, potentials in q/(4 pi eps0 d).
"""
import numpy as np
import scipy.sparse as sps
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.sparse.linalg import splu
from scipy.special import j0


def geometric(eps_t, eps_n):
    return np.sqrt(eps_t * eps_n)


def stretch(eps_t, eps_n):
    return np.sqrt(eps_t / eps_n)


def image_factor(g):
    return (g - 1) / (g + 1)


# ---------- Symbolic check of the field equations and interface conditions
p, s, d, rho = sp.symbols("p s d rho", positive=True)
z = sp.symbols("z", real=True)
# eps_t = p^2 and eps_n = s^2, hence g = p*s and gamma = p/s
vac = (1 / sp.sqrt(rho**2 + (z - d)**2)
       - (p*s - 1) / (p*s + 1) / sp.sqrt(rho**2 + (z + d)**2))
med = 2 / (p*s + 1) / sp.sqrt(rho**2 + (d - p*z/s)**2)


def plane_laplacian(f):
    return sp.diff(rho * sp.diff(f, rho), rho) / rho


med_zz = sp.diff(med, z, 2)
assert sp.simplify(plane_laplacian(vac) + sp.diff(vac, z, 2)) == 0
assert sp.simplify(p**2 * plane_laplacian(med) + s**2 * med_zz) == 0
assert sp.simplify((vac - med).subs(z, 0)) == 0
flux_jump = (sp.diff(vac, z) - s**2 * sp.diff(med, z)).subs(z, 0)
assert sp.simplify(flux_jump) == 0
# Volume-bound charge is proportional to minus the ordinary Laplacian
assert sp.simplify(plane_laplacian(med) + med_zz
                   - (1 - s**2/p**2) * med_zz) == 0

# ---------- Fourier-Bessel inversion used to return to real space
hankel = quad(lambda k: j0(0.7*k) * np.exp(-1.3*k), 0, 40, limit=200)[0]
assert abs(hankel - 1/np.hypot(0.7, 1.3)) < 1e-7


# ---------- Direct finite-volume solution, without using the image formula
def solve_poisson(eps_t, eps_n, depth, far=1.0e4):
    """Charge at z=1; crystal from -depth to 0; all outer walls grounded."""
    step, n_charge = 0.05, 18
    scale = 1 / np.sinh(step * n_charge)
    n_up = int(np.ceil(np.arcsinh(far/scale) / step))
    up = scale * np.sinh(step * np.arange(n_up + 1))
    s_down = np.arcsinh(depth/scale)
    n_down = int(np.ceil(s_down / step))
    down = scale * np.sinh(np.linspace(0, s_down, n_down + 1))
    r, height = up, np.concatenate((-down[:0:-1], up))
    dr, dz = np.diff(r), np.diff(height)
    r_face = (r[1:] + r[:-1]) / 2
    edges = np.concatenate(([0.0], r_face, [r[-1]]))
    area = np.diff(edges**2) / 2
    in_crystal = (height[1:] + height[:-1]) / 2 < 0
    diff_r = sps.diags([-np.ones(len(dr)), np.ones(len(dr))], [0, 1],
                       shape=(len(dr), len(r)))
    diff_z = sps.diags([-np.ones(len(dz)), np.ones(len(dz))], [0, 1],
                       shape=(len(dz), len(height)))
    radial = diff_r.T @ sps.diags(r_face / dr) @ diff_r

    def stiffness(et, en):
        half = np.where(in_crystal, et, 1.0) * dz / 2
        weight = np.concatenate((half, [0])) + np.concatenate(([0], half))
        normal = np.where(in_crystal, en, 1.0) / dz
        vertical = diff_z.T @ sps.diags(normal) @ diff_z
        return (sps.kron(radial, sps.diags(weight))
                + sps.kron(sps.diags(area), vertical)).tocsr()

    rr, zz = np.meshgrid(r, height, indexing="ij")
    distance = np.hypot(rr, zz - 1)
    i_charge = n_down + n_charge
    distance[0, i_charge] = 1.0  # placeholder; its source weight is zero
    bare = 1 / distance
    matrix = stiffness(eps_t, eps_n)
    source = -(matrix - stiffness(1.0, 1.0)) @ bare.ravel()
    fixed = np.zeros(rr.shape, dtype=bool)
    fixed[-1, :] = fixed[:, 0] = fixed[:, -1] = True
    free = np.flatnonzero(~fixed.ravel())
    induced = np.where(fixed, -bare, 0.0).ravel()
    source = source - matrix @ induced
    factor = splu(matrix[free][:, free].tocsc(),
                  permc_spec="MMD_AT_PLUS_A", diag_pivot_thresh=0.0,
                  options={"SymmetricMode": True})
    induced[free] = factor.solve(source[free])
    induced = induced.reshape(rr.shape)
    return rr, zz, induced, induced + bare, induced[0, i_charge]


# Tolerances reflect the 5 percent logarithmic grid step (second order)
fv_rows, vacuum_fields = [], []
for et, en in ((8.0, 2.0), (2.0, 8.0)):
    rr, zz, induced, total, at_charge = solve_poisson(et, en, 1.0e4)
    g, gam = geometric(et, en), stretch(et, en)
    expected = -image_factor(g) / 2
    assert abs(at_charge/expected - 1) < 0.01
    above = (rr < 3) & (zz >= 0) & (zz < 3)
    image = -image_factor(g) / np.hypot(rr, zz + 1)
    err_vac = np.max(np.abs(induced[above]/image[above] - 1))
    below = (rr < 3) & (zz < 0) & (zz > -3)
    inside = 2/(g + 1) / np.hypot(rr, 1 - gam*zz)
    err_med = np.max(np.abs(total[below]/inside[below] - 1))
    assert err_vac < 0.01 and err_med < 0.02
    vacuum_fields.append(induced[above])
    fv_rows.append((et, en, at_charge, expected, err_vac, err_med))
swap_error = np.max(np.abs(vacuum_fields[0]/vacuum_fields[1] - 1))
assert swap_error < 0.01

# ---------- Example inputs: rough values for hexagonal boron nitride
eps_t, eps_n, height_nm = 7.0, 3.5, 2.0
g, gam = geometric(eps_t, eps_n), stretch(eps_t, eps_n)
R = image_factor(g)
coulomb = const.e / (4*np.pi*const.epsilon_0) * 1e9  # V nm for one charge


def layer_integral(g_value, gamma_value, thickness, height):
    def integrand(k):
        th = np.tanh(gamma_value * k * thickness)
        return (g_value - th) / (g_value + th) * np.exp(-2*k*height)
    return quad(integrand, 0, np.inf, epsabs=1e-11, limit=200)[0]


# Layer on metal: direct solution, mode integral and isotropic equivalent
layer_fv = solve_poisson(eps_t, eps_n, 1.0)[4]
layer_iso = solve_poisson(g, g, gam)[4]
layer_formula = -layer_integral(g, gam, 1.0, 1.0)
assert abs(layer_fv/layer_formula - 1) < 0.01
assert abs(layer_fv/layer_iso - 1) < 0.01


# ---------- Energy from work done against the force
def force(h):
    step = 1e-4 * h

    def induced_on_axis(x):
        return -R / (x + h)  # the source stays at h during differentiation
    return -(induced_on_axis(h + step) - induced_on_axis(h - step))/(2*step)


work = quad(force, 1, np.inf)[0]
assert abs(work + R/4) < 1e-6

# ---------- Surface-bound charge and surface field from the potentials
values = {p: sp.sqrt(eps_t), s: sp.sqrt(eps_n), d: 1}
jump = sp.lambdify(rho, (sp.diff(med, z) - sp.diff(vac, z))
                   .subs(z, 0).subs(values), "numpy")
surface_quad = quad(lambda x: x * jump(x) / 2, 0, np.inf)[0]
surface_charge = -(g - gam) / (g + 1)
assert abs(surface_quad - surface_charge) < 1e-6
slope = float(sp.diff(med, z).subs(z, 0).subs(values).subs(rho, 0))
assert abs(slope - 2*gam/(g + 1)) < 1e-10


# ---------- Tilted optic axis: numerical mode matching against closed form
def tilted_index(theta, alpha):
    eps_zz = eps_n*np.cos(theta)**2 + eps_t*np.sin(theta)**2
    return np.sqrt(eps_t*eps_n*np.cos(alpha)**2
                   + eps_t*eps_zz*np.sin(alpha)**2)


for theta in (0.0, 0.4, 1.1):
    axis = np.array([np.sin(theta), 0, np.cos(theta)])
    tensor = eps_t*np.eye(3) + (eps_n - eps_t)*np.outer(axis, axis)
    for alpha in (0.0, 0.7, 1.5):
        u = np.array([np.cos(alpha), np.sin(alpha), 0])
        e_uu, e_uz, e_zz = u @ tensor @ u, (u @ tensor)[2], tensor[2, 2]
        roots = np.roots([e_zz, 2j*e_uz, -e_uu])
        decay = roots[np.argmax(roots.real)]
        response = e_zz*decay + 1j*e_uz
        reflected = np.linalg.solve(
            np.array([[1, 1], [-1, response]]), np.array([1, 1]))[0]
        assert abs(reflected - image_factor(tilted_index(theta, alpha))) < 1e-10

# ---------- Worked example


def energy(g_value, h):
    return -coulomb * image_factor(g_value) / (4*h)


U = energy(g, height_nm)
trace_mean = (2*eps_t + eps_n) / 3
U_trace = energy(trace_mean, height_nm)
force_eV_nm = coulomb * R / (4*height_nm**2)
field = 10 * coulomb * 2*gam / (g + 1) / height_nm**2  # V/nm to MV/cm
depth = 2.0
phi_in = coulomb * 2/(g + 1) / (height_nm + gam*depth)
phi_iso = coulomb * 2/(g + 1) / (height_nm + depth)

# Effects outside the model
film_nm, edge_nm, tilt_deg = 20.0, 0.17, 5.0
U_film = -coulomb/2 * layer_integral(g, gam, film_nm, height_nm)
U_edge = energy(g, height_nm - edge_nm)
fast_t, fast_n = 5.0, 3.0
U_fast = energy(geometric(fast_t, fast_n), height_nm)
U_perm = energy(1.1*g, height_nm)
angles = np.linspace(0, 2*np.pi, 720, endpoint=False)
R_tilt = np.mean(image_factor(tilted_index(np.radians(tilt_deg), angles)))
U_tilt = -coulomb * R_tilt / (4*height_nm)
breakdown = 10.0
thermal = const.k * 300 / const.e
# Rough tunnelling of a crystal electron to the positive charge
barrier, attempts = 6.0, 1e15
kappa = np.sqrt(2*const.m_e*const.e) / const.hbar * 1e-9
turning = coulomb / barrier
exponent = 2*kappa*quad(lambda x: np.sqrt(max(barrier - coulomb/x, 0)),
                        turning, height_nm)[0]
hold_time = np.exp(exponent) / attempts


def change(value):
    return 100 * (value/U - 1)


print("TESTS (reduced units: length d, potential q/(4 pi eps0 d))")
for et, en, got, want, ev, em in fv_rows:
    print(f"eps_t={et:.0f}, eps_n={en:.0f}: induced potential at charge,"
          f" direct {got:.5f}, formula {want:.5f}")
    print(f"  largest deviation: vacuum {100*ev:.2f} %,"
          f" crystal {100*em:.2f} %")
print(f"Vacuum change on swapping permittivities: {100*swap_error:.2f} %")
print(f"Layer of thickness d on metal (example permittivities): direct"
      f" {layer_fv:.5f}, formula {layer_formula:.5f}")
print(f"  isotropic layer, thickness gamma*d: direct {layer_iso:.5f}")
print(f"Work integral {work:.6f}, energy formula {-R/4:.6f}")
print("EXAMPLE (rough hexagonal boron nitride values)")
print(f"In-plane permittivity: {eps_t:.1f}; normal: {eps_n:.1f}")
print(f"Charge: +1 e; height: {height_nm:.1f} nm")
print(f"e/(4 pi eps0): {coulomb:.5f} V nm")
print(f"Geometric mean g: {g:.4f}; stretch gamma: {gam:.4f}")
print(f"Image charge: {-R:.4f} e")
print(f"Surface-bound charge: {surface_charge:.4f} e")
print(f"Image energy: {U:.4f} eV = {U*const.e*1e21:.2f} zJ")
print(f"Attractive force: {force_eV_nm:.4f} eV/nm")
print(f"Normal field just inside, below charge: {field:.3f} MV/cm")
print(f"Potential {depth:.1f} nm deep below charge: {phi_in:.4f} V")
print(f"  same point, isotropic crystal of permittivity g: {phi_iso:.4f} V")
print(f"Trace average permittivity: {trace_mean:.4f}")
print(f"  energy with it: {U_trace:.4f} eV ({change(U_trace):+.2f} %)")
print("NEGLECTED EFFECTS (rough inputs)")
print(f"{film_nm:.0f} nm film on metal: {U_film:.4f} eV"
      f" ({change(U_film):+.2f} %)")
print(f"Dielectric edge raised {edge_nm:.2f} nm: {U_edge:.4f} eV"
      f" ({change(U_edge):+.2f} %)")
print(f"Electronic response only ({fast_t:.1f} in plane, {fast_n:.1f} normal):"
      f" {U_fast:.4f} eV ({change(U_fast):+.2f} %)")
print(f"Both permittivities raised 10 %: {U_perm:.4f} eV"
      f" ({change(U_perm):+.2f} %)")
print(f"Axis tilt {tilt_deg:.0f} degrees: {U_tilt:.5f} eV"
      f" ({change(U_tilt):+.3f} %)")
print(f"Rough breakdown field: {breakdown:.0f} MV/cm;"
      f" field/breakdown: {field/breakdown:.3f}")
print(f"Thermal energy at 300 K: {thermal:.4f} eV;"
      f" |image energy|/thermal: {abs(U)/thermal:.2f}")
print(f"Tunnelling barrier: {barrier:.1f} eV; attempts: {attempts:.0e} 1/s")
print(f"  exponent: {exponent:.1f}; rough holding time: {hold_time:.1e} s")
print("verified")
```

It prints:

```
TESTS (reduced units: length d, potential q/(4 pi eps0 d))
eps_t=8, eps_n=2: induced potential at charge, direct -0.30016, formula -0.30000
  largest deviation: vacuum 0.09 %, crystal 0.10 %
eps_t=2, eps_n=8: induced potential at charge, direct -0.30011, formula -0.30000
  largest deviation: vacuum 0.06 %, crystal 0.05 %
Vacuum change on swapping permittivities: 0.10 %
Layer of thickness d on metal (example permittivities): direct -0.41491, formula -0.41480
  isotropic layer, thickness gamma*d: direct -0.41489
Work integral -0.165963, energy formula -0.165963
EXAMPLE (rough hexagonal boron nitride values)
In-plane permittivity: 7.0; normal: 3.5
Charge: +1 e; height: 2.0 nm
e/(4 pi eps0): 1.43996 V nm
Geometric mean g: 4.9497; stretch gamma: 1.4142
Image charge: -0.6639 e
Surface-bound charge: -0.5942 e
Image energy: -0.1195 eV = -19.14 zJ
Attractive force: 0.0597 eV/nm
Normal field just inside, below charge: 1.711 MV/cm
Potential 2.0 nm deep below charge: 0.1002 V
  same point, isotropic crystal of permittivity g: 0.1210 V
Trace average permittivity: 5.8333
  energy with it: -0.1273 eV (+6.55 %)
NEGLECTED EFFECTS (rough inputs)
20 nm film on metal: -0.1245 eV (+4.23 %)
Dielectric edge raised 0.17 nm: -0.1306 eV (+9.29 %)
Electronic response only (5.0 in plane, 3.0 normal): -0.1061 eV (-11.19 %)
Both permittivities raised 10 %: -0.1241 eV (+3.89 %)
Axis tilt 5 degrees: -0.11959 eV (+0.080 %)
Rough breakdown field: 10 MV/cm; field/breakdown: 0.171
Thermal energy at 300 K: 0.0259 eV; |image energy|/thermal: 4.62
Tunnelling barrier: 6.0 eV; attempts: 1e+15 1/s
  exponent: 36.7; rough holding time: 8.8e+00 s
verified
```
